# Conversion between transition-state scaling and BEP relations

## Statement

Consider one elementary surface step, with an initial state (IS), a transition state (TS) and a final state (FS), on a series of surfaces. The energy $E_X$ of each state $X$ is counted from one common zero, the clean surface plus the reactant molecule in the gas:

$$E_X = E(\text{surface with } X) - E(\text{clean surface}) - E(\text{gas molecule}).$$

A negative $E_X$ thus means a state below the reference. The reaction energy and the forward activation energy are

$$\Delta E = E_{FS}-E_{IS},\qquad E_a = E_{TS}-E_{IS}. \tag{1}$$

Let the transition state and the initial state both scale linearly with the final state across the series:

$$E_{TS} = \gamma E_{FS}+\xi,\qquad E_{IS} = m E_{FS}+c,\qquad m\neq 1. \tag{2}$$

The first line is the transition-state scaling relation. Then the step also obeys a Brønsted–Evans–Polanyi (BEP) relation,

$$E_a = \alpha\,\Delta E+\beta, \tag{3}$$

with

$$\alpha = \frac{\gamma-m}{1-m},\qquad \beta = \xi - c+\alpha c = \xi-(1-\alpha)c. \tag{4}$$

In the other direction, a BEP relation together with the initial-state line gives

$$\gamma = \alpha+m(1-\alpha),\qquad \xi = \beta+(1-\alpha)c. \tag{5}$$

The two pairs of coefficients coincide, $\alpha=\gamma$ and $\beta=\xi$, if and only if

- $m=0$ and $c=0$, so that the initial state has the energy of the gas reference on every surface, or
- $\gamma=1$, whatever $m\neq1$ and $c$ are.

The slopes $\gamma$, $m$ and $\alpha$ are pure numbers, and $\xi$, $c$ and $\beta$ are energies.

## First derivation: elimination of the final-state energy

Insert the initial-state line of (2) into the definition of the reaction energy:

$$\Delta E = E_{FS}-(mE_{FS}+c) = (1-m)E_{FS}-c.$$

Since $m\neq1$, this can be solved for the final-state energy:

$$E_{FS} = \frac{\Delta E+c}{1-m}. \tag{6}$$

Both lines of (2), inserted into the definition of the activation energy, give

$$E_a = (\gamma-m)E_{FS}+\xi-c. \tag{7}$$

Replace $E_{FS}$ in (7) by (6):

$$E_a = \frac{\gamma-m}{1-m}\,(\Delta E+c)+\xi-c.$$

The factor in front of $\Delta E$ is $\alpha$, and the terms without $\Delta E$ add up to $\alpha c+\xi-c=\beta$. This is (3) with the coefficients (4).

## Second derivation: moments of a set of surfaces

This route never solves for the final-state energy. It determines the best straight line through the points $(\Delta E, E_a)$ of a finite set of surfaces, and then shows that the points lie on it.

**Notation.** Let the set have $N$ surfaces, numbered by $i$, with at least two different values of $x_i=E_{FS,i}$. A bar denotes the arithmetic mean over the set, and

$$S_{pq} = \overline{(p-\bar p)(q-\bar q)}$$

is the covariance of two quantities. The different values of $x_i$ make $S_{xx}>0$. The indices $a$ and $\Delta$ stand for $E_a$ and $\Delta E$.

**Scatter.** Let the lines of (2) be least-squares fits against $x$, with residuals $u_i$ and $v_i$:

$$E_{TS,i} = \gamma x_i+\xi+u_i,\qquad E_{IS,i} = m x_i+c+v_i.$$

Setting the derivatives of the summed squares with respect to intercept and slope to zero gives $\bar u=\bar v=0$ and $S_{xu}=S_{xv}=0$. The case of (2) is $u_i=v_i=0$.

**Moments.** From the definitions (1),

$$\Delta E_i = (1-m)x_i-c-v_i,\qquad E_{a,i} = (\gamma-m)x_i+\xi-c+u_i-v_i.$$

As the residuals are uncorrelated with $x$, the covariances are

$$S_{\Delta\Delta} = (1-m)^2S_{xx}+S_{vv},$$

$$S_{a\Delta} = (\gamma-m)(1-m)S_{xx}+S_{vv}-S_{uv},$$

$$S_{aa} = (\gamma-m)^2S_{xx}+S_{uu}-2S_{uv}+S_{vv}.$$

**Best line.** For a trial line with slope $a$ and intercept $b$, the mean square deviation splits into the square of the mean deviation and the variance of the deviation:

$$\overline{(E_a-a\,\Delta E-b)^2} = (\bar E_a-a\,\overline{\Delta E}-b)^2+S_{aa}-2aS_{a\Delta}+a^2S_{\Delta\Delta}.$$

The first term vanishes for $b=\bar E_a-a\,\overline{\Delta E}$. The remainder is a parabola in $a$, which opens upwards because $m\neq1$ and $S_{xx}>0$ make $S_{\Delta\Delta}>0$. Its minimum lies at

$$a = \frac{S_{a\Delta}}{S_{\Delta\Delta}},\qquad \text{with the value}\quad S_{aa}-\frac{S_{a\Delta}^2}{S_{\Delta\Delta}}. \tag{8}$$

**Lines without scatter.** For $u_i=v_i=0$ the slope is

$$a = \frac{(\gamma-m)(1-m)S_{xx}}{(1-m)^2S_{xx}} = \frac{\gamma-m}{1-m} = \alpha,$$

and the intercept is

$$b = (\gamma-m)\bar x+\xi-c-\alpha\left[(1-m)\bar x-c\right] = \xi-c+\alpha c = \beta,$$

because $\alpha(1-m)=\gamma-m$ cancels the terms in $\bar x$. The minimum in (8) becomes $(\gamma-m)^2S_{xx}-(\gamma-m)^2S_{xx}=0$. A mean of squares that is zero has every term zero, so each surface of the set satisfies (3). Any value of $E_{FS}$ covered by (2) can be placed in such a set, which completes the proof.

**Lines with scatter.** The same moments give the slope of the fitted BEP line in the general case. Subtracting $\alpha$ from (8) leaves

$$a-\alpha = \frac{(1-\alpha)S_{vv}-S_{uv}}{(1-m)^2S_{xx}+S_{vv}},\qquad b-\beta = -(a-\alpha)\,\overline{\Delta E}. \tag{9}$$

If the initial-state line has no scatter, $v_i=0$, the numerator vanishes and the fitted line has the coefficients (4), however large the scatter $u_i$ of the transition states is. The minimum in (8) is then $S_{uu}$: the BEP line inherits the mean square scatter of the transition-state line.

## What each route assumes

Both routes need the two linear relations in the same variable $E_{FS}$, one common energy zero for the three states, and $m\neq1$. For $m=1$ the reaction energy would be $-c$ on every surface without scatter, and $\Delta E$ could not serve as a variable.

**Elimination** assumes that (2) holds at the surface considered. It needs no set of surfaces, no weights and no fitting criterion. If residuals $u$ and $v$ are present, the same steps give, surface by surface,

$$E_a = \alpha\,\Delta E+\beta+u-(1-\alpha)v. \tag{10}$$

This gives the deviation of one surface from the converted line, but it does not say which line a fit through all the points would choose.

**Moments** assume a finite set with at least two different values of $E_{FS}$, equal weights, and fits that minimise the squared deviations in $E_{TS}$, $E_{IS}$ and $E_a$. In return the route covers scattered data. Its formula (9) shows that the converted slope equals the fitted one if and only if $S_{uv}=(1-\alpha)S_{vv}$.

## Consequences

**When the coefficients coincide.** From (4),

$$1-\alpha = \frac{1-\gamma}{1-m},\qquad \gamma-\alpha = \frac{m(1-\gamma)}{1-m},\qquad \xi-\beta = \frac{(1-\gamma)c}{1-m}.$$

Both differences vanish if $\gamma=1$. If $\gamma\neq1$, they vanish together if and only if $m=0$ and $c=0$. With $m=0$ but $c\neq0$ the slopes agree while the intercepts differ by $(1-\gamma)c$. For $0<m<1$ and $\gamma<1$ the BEP slope is smaller than the scaling slope.

**Error of an interchange.** Suppose that $\gamma$ and $\xi$ are used in (3) as if they were $\alpha$ and $\beta$. Since $\gamma\,\Delta E+\xi=E_{TS}-\gamma E_{IS}$, the resulting barrier is wrong by

$$(\gamma\,\Delta E+\xi)-E_a = (1-\gamma)E_{IS}. \tag{11}$$

For $\gamma<1$ and an initial state below the reference, the barrier comes out too low.

**Change of the energy zero.** Let all three energies be raised by the same amount $\delta$. Rewriting (2) in the new energies gives

$$\xi' = \xi+(1-\gamma)\delta,\qquad c' = c+(1-m)\delta,$$

with unchanged slopes. The BEP intercept becomes

$$\beta' = \xi+(1-\gamma)\delta-(1-\alpha)c-(1-\alpha)(1-m)\delta = \beta,$$

because $(1-\alpha)(1-m)=1-\gamma$. Thus $c$ and, for $\gamma\neq1$, $\xi$ depend on the reference, while $\alpha$ and $\beta$ do not. Combining $\xi'$ from one reference with $c$ from the other would shift the intercept by $(1-\gamma)\delta$.

**Inverse conversion.** Multiplying the first formula of (4) by $1-m$ gives $\gamma=m+\alpha(1-m)$, which is the first formula of (5). The second follows by moving $(1-\alpha)c$ to the other side. For $\alpha\neq1$, the pair $(\alpha,\beta)$ alone does not fix $(\gamma,\xi)$: each choice of $m\neq1$ and $c$ yields a pair that reproduces the same BEP line.

## Worked example: splitting of water on model wiring metals

Take the step

$$\mathrm{H_2O^*}+{}^*\rightarrow\mathrm{OH^*}+\mathrm{H^*}$$

on a model series of five wiring-metal surfaces, M1 to M5, where an asterisk marks a surface site or an adsorbed species. The reference is the clean surface plus a water molecule in the gas. The final state has OH and H adsorbed on the same piece of surface.

The parameters of the model are assumed: $\gamma=$ 0.8, $\xi=$ 1.1 eV, $m=$ 0.2 and $c=$ −0.2 eV. The final-state energies are assumed to be equally spaced by 0.3 eV around −0.8 eV. The conversion (4) gives

- $\alpha=$ 0.750,
- $\beta=$ 1.15 eV.

The table lists the energies from (2), the differences (1), and the barrier that results from the interchange of coefficients. All entries are in eV.

| Surface | $E_{FS}$ | $E_{IS}$ | $E_{TS}$ | $\Delta E$ | $E_a$ | $\gamma\,\Delta E+\xi$ |
|---|---|---|---|---|---|---|
| M1 | -1.400 | -0.480 | -0.020 | -0.920 | 0.460 | 0.364 |
| M2 | -1.100 | -0.420 | 0.220 | -0.680 | 0.640 | 0.556 |
| M3 | -0.800 | -0.360 | 0.460 | -0.440 | 0.820 | 0.748 |
| M4 | -0.500 | -0.300 | 0.700 | -0.200 | 1.000 | 0.940 |
| M5 | -0.200 | -0.240 | 0.940 | 0.040 | 1.180 | 1.132 |

The column $E_a$ agrees with $\alpha\,\Delta E+\beta$ in every row. The last column is lower, by $(1-\gamma)|E_{IS}|$ according to (11).

**Effect on a rate constant.** Let the rate constant be proportional to $\exp(-E_a/k_BT)$, with a prefactor that does not depend on the barrier. The interchange then multiplies it by

$$f = \exp\!\left[-\frac{(1-\gamma)E_{IS}}{k_BT}\right].$$

For M3 at 500 K the factor is $f=$ 5.32, so the model step appears too fast.

**Effect of the reference.** Raise the energies of the three states by an assumed $\delta=$ 0.5 eV. The new intercepts are $\xi'=$ 1.20 eV and $c'=$ 0.200 eV. Together they give $\beta'=$ 1.15 eV, the value found before. The mixed pair $\xi'$ and $c$ would give 1.25 eV.

**Effect of scatter.** Give the transition states of M1 to M5 assumed residuals $u_i=s_u\,(-1,2,0,-2,1)$ with $s_u=$ 0.06 eV. This pattern has zero mean and is uncorrelated with the equally spaced $E_{FS}$. With no scatter in the initial states, the least-squares BEP line keeps the slope 0.750 and the intercept 1.15 eV.

Now add assumed initial-state residuals $v_i=s_v\,(2,-1,-2,-1,2)$ with $s_v=$ 0.05 eV. They too have zero mean and are uncorrelated with $E_{FS}$, and they are uncorrelated with $u_i$, so $S_{uv}=0$. The root mean squares entering (9) are $\sqrt{S_{vv}}=$ 0.0837 eV and $\sqrt{S_{xx}}=$ 0.424 eV. The fitted slope rises to 0.7643 and the fitted intercept to 1.156 eV. The change comes from the initial-state scatter, since the transition-state residuals are the same in both fits.